# Why flattening a compressed quantum dot favours heavy holes: a program that tests the result

```python
# RESULT UNDER TEST: a spheroidal dot (semi-axes a, a, c; r = c/a) with misfit
# e0 > 0 in an isotropic matrix of equal moduli has elastic strain
#   e_ij = e0*(beta*N_ij - delta_ij),  beta = (1+nu)/(1-nu),
# N = depolarisation tensor (trace 1). Flattening raises N_z and the biaxial
# strain B = e_zz - e_xx, leaves tr(e) fixed, and lifts the heavy-hole (HH) edge
# above the light-hole (LH) edge by
#   S = (3q + D - sqrt(D^2 - 2Dq + 9q^2))/2,  q = |b|B, D = spin-orbit splitting.
# Confinement is treated separately with a six-band model in a finite well.
# Energies in eV, lengths in nm, stiffness in GPa.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical parameters: Ge dot in Si
e0 = 0.042
C_GE = (129.0, 48.0, 67.0)
C_SI = (166.0, 64.0, 80.0)
b_def, D_SO = -2.9, 0.30
g1, g2, g3 = 13.4, 4.25, 5.7
V0 = 0.50
A_DOT, C_DOT = 10.0, 2.0
R_FLAT, R_LONG = C_DOT / A_DOT, 2.0
HALF = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
nu = C_GE[1] / (C_GE[0] + C_GE[1])
mu = (C_GE[0] - C_GE[1]) / 2
bulk = (C_GE[0] + 2 * C_GE[1]) / 3
beta = (1 + nu) / (1 - nu)


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---------- depolarisation factor ----------
def depol(r):
    """Closed form of N_z."""
    if abs(r - 1) < 1e-9:
        return 1 / 3
    if r < 1:
        ecc = np.sqrt(1 - r * r)
        return (1 - r / ecc * np.arcsin(ecc)) / ecc**2
    s = np.sqrt(r * r - 1)
    return (r / s * np.arccosh(r) - 1) / s**2


def depol_average(r):
    """Direction-average form of N_z; r may be an array."""
    t, w = gauss(200, 0, 1)
    r2 = np.asarray(r)[..., None]**2
    return np.sum(w * t**2 / (t**2 + r2 * (1 - t**2)), axis=-1)


def depol_surface(r, point):
    """Tensor N from the field of surface charges, at any interior point."""
    th, w = gauss(400, 0, np.pi)
    ph = np.arange(400) * 2 * np.pi / 400
    T, P = np.meshgrid(th, ph, indexing="ij")
    unit = np.array([np.sin(T) * np.cos(P), np.sin(T) * np.sin(P), np.cos(T)])
    axes = np.array([1.0, 1.0, r])[:, None, None]
    d = unit * axes - np.asarray(point)[:, None, None]
    area = unit * r / axes * np.sin(T) * w[:, None] * 2 * np.pi / 400
    return np.einsum("iab,jab->ij", area,
                     d / np.sum(d * d, axis=0)**1.5) / (4 * np.pi)


for r in (R_FLAT, 0.5, R_LONG):
    N = depol_surface(r, (0.3, 0.2, 0.3 * r))
    nz = depol(r)
    assert np.allclose(N, np.diag([(1 - nz) / 2] * 2 + [nz]), atol=1e-6)
    assert abs(depol_average(r) - nz) < 1e-9
scan = np.array([depol(r) for r in np.linspace(0.03, 4, 80)])
assert np.all(np.diff(scan) < 0)
assert depol(1e-4) > 0.999


# ---------- elastic strain ----------
def elastic_strain(r):
    nz = depol(r)
    nx = (1 - nz) / 2
    return e0 * (beta * np.array([nx, nx, nz]) - 1)


def biaxial(r):
    e = elastic_strain(r)
    return e[2] - e[0]


def normal_stiffness(C):
    return np.full((3, 3), C[1]) + np.eye(3) * (C[0] - C[1])


def green_strain(r, C_dot, C_mat):
    """Central elastic strain from the elastic Green operator, cubic media."""
    t, w = gauss(200, -1, 1)
    ph = (np.arange(48) + 0.5) * 2 * np.pi / 48
    T, P = np.meshgrid(t, ph, indexing="ij")
    s = np.sqrt(1 - T**2)
    n = np.stack([s * np.cos(P), s * np.sin(P), T / r], axis=-1).reshape(-1, 3)
    n /= np.linalg.norm(n, axis=1)[:, None]
    weight = np.repeat(w / 2 / 48, 48)
    c11, c12, c44 = C_mat
    acoustic = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        acoustic[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    inv = np.linalg.inv(acoustic)
    P_op = np.einsum("p,pi,pik,pk->ik", weight, n, inv, n)
    Kd, Km = normal_stiffness(C_dot), normal_stiffness(C_mat)
    total = np.linalg.solve(np.eye(3) + P_op @ (Kd - Km),
                            P_op @ Kd @ np.full(3, e0))
    return total - e0


C_ISO = (C_GE[0], C_GE[1], mu)
trace_formula = -2 * e0 * (1 - 2 * nu) / (1 - nu)
for r in (R_FLAT, 1.0, R_LONG):
    numeric = green_strain(r, C_ISO, C_ISO)
    assert np.allclose(numeric, elastic_strain(r), atol=1e-8)
    assert abs(numeric.sum() - trace_formula) < 1e-8
    assert abs(numeric[2] - numeric[0]
               - beta * e0 * (3 * depol(r) - 1) / 2) < 1e-8


# ---------- elastic energy per dot volume ----------
def energy_inside(r):
    e = elastic_strain(r)
    dev = e - e.mean()
    return bulk * e.sum()**2 / 2 + mu * np.sum(dev**2)


def energy_outside(r):
    """Integrate the exterior strain energy over confocal shells (a = 1)."""
    s, ws = gauss(120, 0, 1)
    u = s / (1 - s)
    lam = u**2
    dlam = ws * 2 * u / (1 - s)**2
    a2, c2 = 1 + lam, r * r + lam
    vol = a2 * np.sqrt(c2)
    ratio = r / vol
    nz = depol_average(np.sqrt(c2 / a2))
    Nz, Nx = ratio * nz, ratio * (1 - nz) / 2
    t, wt = gauss(100, -1, 1)
    gx = (1 - t[None]**2) / a2[:, None]
    gz = t[None]**2 / c2[:, None]
    h = gx + gz
    square = ((2 * Nx**2 + Nz**2 + ratio**2)[:, None]
              - 2 * ratio[:, None] * (Nx[:, None] * gx + Nz[:, None] * gz) / h)
    integral = 2 * np.pi * np.sum(square * vol[:, None] * h / 2
                                  * dlam[:, None] * wt[None])
    return mu * (beta * e0)**2 * integral / (4 * np.pi * r / 3)


W_total = 2 * mu * beta * e0**2
for r in (R_FLAT, 1.0, R_LONG):
    assert abs((energy_inside(r) + energy_outside(r)) / W_total - 1) < 1e-4
    assert abs(energy_inside(r) - bulk * trace_formula**2 / 2
               - 2 * mu * biaxial(r)**2 / 3) < 1e-10
assert abs(energy_inside(1e-5) / W_total - 1) < 1e-3

# ---------- strained band edges ----------
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_SIGMA = sum(np.kron(L[i], PAULI[i]) for i in range(3))
J_Z = np.kron(L[2], np.eye(2)) + np.kron(np.eye(3), PAULI[2]) / 2


def strain_bloch(e):
    shift = b_def * (3 * np.asarray(e) - np.sum(e))
    return np.kron(np.diag(shift), np.eye(2))


def edges(e):
    """HH and LH edges (electron energy), hydrostatic shift left out."""
    H = strain_bloch(e) + D_SO / 3 * (L_SIGMA - np.eye(6))
    levels = np.linalg.eigvalsh(H + 1000 * J_Z)      # sorts levels by J_z
    return levels[5] - 1500, levels[4] - 500


def splitting(B):
    q = -b_def * B
    return (3 * q + D_SO - np.sqrt(D_SO**2 - 2 * D_SO * q + 9 * q * q)) / 2


values = []
for r in (3.0, R_LONG, 1.0, 0.5, R_FLAT, 0.05):
    hh, lh = edges(elastic_strain(r))
    assert abs(hh - lh - splitting(biaxial(r))) < 1e-9
    values.append(hh - lh)
assert np.all(np.diff(values) > 0)
assert values[1] < 0 and abs(values[2]) < 1e-9 and values[3] > 0
hh, lh = edges([0, 0, 1e3])
assert abs(hh - lh - 2 * D_SO / 3) < 1e-3
hh, lh = edges([0, 0, 1e-5])
assert abs((hh - lh) / (2 * abs(b_def) * 1e-5) - 1) < 1e-3


# ---------- confinement in a finite spheroidal well ----------
def envelope(a, c, degree, parity):
    """Oscillator basis: k_i k_j matrices and overlap inside the spheroid."""
    axes = np.array([a, a, c])
    lengths = 0.5 * (axes + 0.8)
    q = np.array([(i, j, k) for i in range(degree + 1)
                  for j in range(degree + 1 - i)
                  for k in range(degree + 1 - i - j)
                  if (i + j + k) % 2 == parity])
    low = np.diag(np.sqrt(np.arange(1, degree + 3)), 1)
    same = [q[:, i][:, None] == q[:, i][None] for i in range(3)]
    first, second = [], []
    for i in range(3):
        d = (low - low.T) / np.sqrt(2) / lengths[i]
        pick = np.ix_(q[:, i], q[:, i])
        first.append(d[pick])
        second.append(-(d @ d)[pick])
    kk = {}
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        kk[i, i] = second[i] * same[j] * same[k]
        kk[i, j] = -first[i] * first[j] * same[k]
    rho, wr = gauss(24, 0, 1)
    t, wt = gauss(28, -1, 1)
    ph = (np.arange(28) + 0.5) * 2 * np.pi / 28
    Rr, T, P = np.meshgrid(rho, t, ph, indexing="ij")
    s = np.sqrt(1 - T**2)
    pts = [a * Rr * s * np.cos(P), a * Rr * s * np.sin(P), c * Rr * T]
    w = (a * a * c * wr[:, None, None] * Rr**2 * wt[None, :, None]
         * 2 * np.pi / 28).ravel()
    phi = 1.0
    for i in range(3):
        x = pts[i].ravel() / lengths[i]
        f = [np.exp(-x * x / 2) / (np.pi**0.25 * np.sqrt(lengths[i]))]
        f.append(np.sqrt(2) * x * f[0])
        for n in range(1, degree):
            f.append(np.sqrt(2 / (n + 1)) * x * f[n]
                     - np.sqrt(n / (n + 1)) * f[n - 1])
        phi = phi * np.array(f)[q[:, i]]
    return kk, (phi * w) @ phi.T


def single_band(a, c, gxy, gz, degree=10):
    kk, inside = envelope(a, c, degree, 0)
    H = HALF * (gxy * (kk[0, 0] + kk[1, 1]) + gz * kk[2, 2]) - V0 * inside
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def confinement_splitting(a, c):
    return (single_band(a, c, g1 - g2, g1 + 2 * g2)
            - single_band(a, c, g1 + g2, g1 - 2 * g2))


def six_band(a, c, B, degree=8, parity=0):
    """Lowest hole energies and HH weight of the lowest Kramers pair."""
    kk, inside = envelope(a, c, degree, parity)
    nb = len(inside)
    k2 = kk[0, 0] + kk[1, 1] + kk[2, 2]
    H = np.kron(D_SO / 3 * (np.eye(6) - L_SIGMA), np.eye(nb))
    H -= np.kron(V0 * np.eye(6) + strain_bloch([-B / 3, -B / 3, 2 * B / 3]),
                 inside)
    for i in range(3):
        j = (i + 1) % 3
        E = np.zeros((3, 3))
        E[i, i] = 1
        H += np.kron(np.kron(E, np.eye(2)),
                     HALF * ((g1 - 2 * g2) * k2 + 6 * g2 * kk[i, i]))
        E = np.zeros((3, 3))
        E[i, j] = E[j, i] = 1
        H += np.kron(np.kron(E, np.eye(2)), HALF * 6 * g3 * kk[i, j])
    en, vec = eigh(H, subset_by_index=[0, 3])
    v = vec[:, :2].reshape(3, 2, nb, 2)
    up = (v[0, 0] - 1j * v[1, 0]) / np.sqrt(2)
    down = (v[0, 1] + 1j * v[1, 1]) / np.sqrt(2)
    return en, (np.sum(abs(up)**2) + np.sum(abs(down)**2)) / 2


def ground(a, c, B, degree=8):
    sectors = [six_band(a, c, B, degree, p) for p in (0, 1)]
    en, weight = min(sectors, key=lambda item: item[0][0])
    return en[0], weight


R_EQ = (A_DOT**2 * C_DOT)**(1 / 3)
a_long = R_EQ * R_LONG**(-1 / 3)
c_long = a_long * R_LONG

# Envelope solver against the radial equation of a finite spherical well
kmax = np.sqrt(V0 / (HALF * g1))
k_root = brentq(lambda k: k / np.tan(k * R_EQ) + np.sqrt(kmax**2 - k**2),
                np.pi / 2 / R_EQ + 1e-9, min(kmax, np.pi / R_EQ) - 1e-9)
E_radial = HALF * g1 * k_root**2 - V0
assert abs(single_band(R_EQ, R_EQ, g1, g1) - E_radial) < 0.005

B_flat, B_long = biaxial(R_FLAT), biaxial(R_LONG)
sphere_levels, _ = six_band(R_EQ, R_EQ, 0.0)
assert np.ptp(sphere_levels) < 1e-5                 # HH and LH stay degenerate
flat_on = ground(A_DOT, C_DOT, B_flat)
flat_fine = ground(A_DOT, C_DOT, B_flat, degree=10)
flat_off = ground(A_DOT, C_DOT, 0.0)
flat_reversed = ground(A_DOT, C_DOT, -B_flat)
long_on = ground(a_long, c_long, B_long)
# 10 meV: truncation error allowed for a sharp well in a smooth basis
assert abs(flat_on[0] - flat_fine[0]) < 0.01
assert abs(flat_on[1] - flat_fine[1]) < 0.02
assert flat_on[1] > 0.8 and flat_on[1] > flat_off[1]
assert flat_reversed[1] < 0.5 and long_on[1] < 0.5
conf_1 = confinement_splitting(A_DOT, C_DOT)
conf_2 = confinement_splitting(2 * A_DOT, 2 * C_DOT)
assert conf_1 > conf_2 > 0

# ---------- neglected effects ----------
real_flat = green_strain(R_FLAT, C_GE, C_SI)
real_sphere = green_strain(1.0, C_GE, C_SI)
B_real = real_flat[2] - real_flat[0]
nz = depol(R_FLAT)
B_pole = beta * e0 * (nz - 1 - (1 - nz) / 2)
kT = sc.k * 300 / sc.e

print(f"Misfit e0 = {e0:.3f}; Poisson ratio = {nu:.4f}; beta = {beta:.4f}")
print(f"Ge C11, C12, C44 = {C_GE} GPa; Si = {C_SI} GPa")
print(f"b = {b_def} eV; spin-orbit splitting = {D_SO} eV; offset V0 = {V0} eV")
print(f"Luttinger parameters g1, g2, g3 = {g1}, {g2}, {g3}")
print(f"Flat dot: a = {A_DOT} nm, c = {C_DOT} nm, c/a = {R_FLAT:.2f}")
print(f"Equal-volume sphere radius = {R_EQ:.3f} nm")
print(f"Equal-volume long dot: a = {a_long:.3f} nm, c = {c_long:.3f} nm")
print("Columns: c/a, N_z, e_xx %, e_zz %, trace %, B %, HH-LH edge meV")
for r in (R_LONG, 1.0, 0.5, R_FLAT, 0.1):
    e = elastic_strain(r)
    print(f"  {r:.2f} {depol(r):.4f} {100*e[0]:.3f} {100*e[2]:.3f} "
          f"{100*e.sum():.3f} {100*biaxial(r):.3f} "
          f"{1000*splitting(biaxial(r)):.1f}")
print(f"Film limit: B = {100*beta*e0:.3f} %, "
      f"HH-LH edge = {1000*splitting(beta*e0):.1f} meV")
print(f"Flat dot q = |b|B = {-1000*b_def*B_flat:.1f} meV")
print(f"Large-strain cap 2D/3 = {2000*D_SO/3:.1f} meV")
print(f"Total elastic energy per dot volume = {1000*W_total:.1f} MJ/m^3")
for name, r in (("long", R_LONG), ("sphere", 1.0), ("flat", R_FLAT)):
    print(f"Energy share inside dot, {name}: "
          f"{100*energy_inside(r)/W_total:.1f} %; outside (integrated): "
          f"{100*energy_outside(r)/W_total:.1f} %")
print(f"Confinement-only LH-HH splitting, uncoupled bands, flat dot = {1000*conf_1:.1f} meV")
print(f"Same, all lengths doubled = {1000*conf_2:.1f} meV")
print("Six-band ground state: hole energy from barrier edge, HH weight (rough where B is reversed: basis not converged)")
for name, res in (("flat, strain on", flat_on), ("flat, B = 0", flat_off),
                  ("flat, B reversed", flat_reversed),
                  ("long, strain on", long_on)):
    print(f"  {name}: {1000*res[0]:.0f} meV, {100*res[1]:.1f} %")
print(f"Basis enlargement changes flat-dot energy (strain on) by "
      f"{1000*abs(flat_on[0]-flat_fine[0]):.2f} meV")
print(f"Cubic Ge in cubic Si, flat: B = {100*B_real:.3f} %, "
      f"HH-LH edge = {1000*splitting(B_real):.1f} meV")
print(f"Cubic Ge in cubic Si, trace: sphere {100*real_sphere.sum():.3f} %, "
      f"flat {100*real_flat.sum():.3f} %")
print(f"Barrier just above dot: B = {100*B_pole:.3f} %, "
      f"HH edge shift = {-1000*b_def*B_pole:.1f} meV")
print(f"Misfit halved, all else unchanged: HH-LH edge = "
      f"{1000*splitting(B_flat/2):.1f} meV")
print(f"Thermal energy at 300 K = {1000*kT:.1f} meV")
print("PASS")
```

It prints:

```
Misfit e0 = 0.042; Poisson ratio = 0.2712; beta = 1.7442
Ge C11, C12, C44 = (129.0, 48.0, 67.0) GPa; Si = (166.0, 64.0, 80.0) GPa
b = -2.9 eV; spin-orbit splitting = 0.3 eV; offset V0 = 0.5 eV
Luttinger parameters g1, g2, g3 = 13.4, 4.25, 5.7
Flat dot: a = 10.0 nm, c = 2.0 nm, c/a = 0.20
Equal-volume sphere radius = 5.848 nm
Equal-volume long dot: a = 4.642 nm, c = 9.283 nm
Columns: c/a, N_z, e_xx %, e_zz %, trace %, B %, HH-LH edge meV
  2.00 0.1736 -1.173 -2.929 -5.274 -1.756 -116.0
  1.00 0.3333 -1.758 -1.758 -5.274 -0.000 -0.0
  0.50 0.5272 -2.468 -0.338 -5.274 2.130 94.9
  0.20 0.7505 -3.286 1.298 -5.274 4.584 143.7
  0.10 0.8608 -3.690 2.106 -5.274 5.796 155.4
Film limit: B = 7.326 %, HH-LH edge = 165.1 meV
Flat dot q = |b|B = 132.9 meV
Large-strain cap 2D/3 = 200.0 meV
Total elastic energy per dot volume = 249.2 MJ/m^3
Energy share inside dot, long: 45.2 %; outside (integrated): 54.8 %
Energy share inside dot, sphere: 41.9 %; outside (integrated): 58.1 %
Energy share inside dot, flat: 64.6 %; outside (integrated): 35.4 %
Confinement-only LH-HH splitting, uncoupled bands, flat dot = 103.5 meV
Same, all lengths doubled = 50.4 meV
Six-band ground state: hole energy from barrier edge, HH weight (rough where B is reversed: basis not converged)
  flat, strain on: -523 meV, 97.7 %
  flat, B = 0: -398 meV, 95.8 %
  flat, B reversed: -463 meV, 6.9 %
  long, strain on: -492 meV, 2.8 %
Basis enlargement changes flat-dot energy (strain on) by 0.45 meV
Cubic Ge in cubic Si, flat: B = 4.773 %, HH-LH edge = 145.9 meV
Cubic Ge in cubic Si, trace: sphere -6.823 %, flat -6.169 %
Barrier just above dot: B = -2.742 %, HH edge shift = -79.5 meV
Misfit halved, all else unchanged: HH-LH edge = 99.8 meV
Thermal energy at 300 K = 25.9 meV
PASS
```
